# Elastic cooling of electrons in an argon afterglow: a program that tests the result

```python
"""
Result under test: with a constant momentum-transfer frequency nu, elastic
collisions make the excess electron temperature Te - Tg decay as exp(-t/tau),
    tau = (m + M)^2 / (2 m M nu), close to M / (2 m nu).
m: electron mass, M: argon atom mass, Tg: gas temperature,
Te: electron temperature, defined by mean energy = (3/2) k Te.
The checks use explicit two-body collisions, not the energy-loss formula.
Reactor data below are rough typical values, used only to size effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid

k, e, m = const.k, const.e, const.m_e
M = 39.948 * const.atomic_mass
nu = 1.0e8                       # 1/s
Tg = 300.0                       # K
Te0_eV = 1.0
Te0 = Te0_eV * e / k             # K


def relaxation_time(light, heavy, frequency):
    return (light + heavy)**2 / (2 * light * heavy * frequency)


def maxwell_nodes(temperature, mass, order):
    """Velocities and weights that integrate a Maxwellian in three dimensions."""
    x, w = np.polynomial.hermite_e.hermegauss(order)
    w = w / w.sum()
    grid = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1).T
    weight = np.einsum("i,j,k->ijk", w, w, w).ravel()
    return np.sqrt(k * temperature / mass) * grid, weight


def collision_rates(v, wv, V, wV, reference_speed=None):
    """Mean rates of change of electron energy and velocity.

    Scattering is anisotropic. With reference_speed given, the frequency
    is nu * (relative speed / reference_speed)^2 instead of constant.
    """
    g = (v[:, None, :] - V[None, :, :]).reshape(-1, 3)
    center = ((m * v[:, None, :] + M * V[None, :, :]) / (m + M)).reshape(-1, 3)
    before = np.repeat(v, len(V), axis=0)
    pair_weight = np.outer(wv, wV).ravel()
    speed = np.linalg.norm(g, axis=1)
    along = g / speed[:, None]
    side = np.cross(along, np.array([1.0, np.sqrt(2.0), np.pi]))
    side /= np.linalg.norm(side, axis=1)[:, None]
    other = np.cross(along, side)
    cosines, w_cos = np.polynomial.legendre.leggauss(4)
    w_cos = w_cos * (1 + 0.6 * cosines) / 2
    total_frequency = nu / np.sum(w_cos * (1 - cosines))
    frequency = np.full(len(g), total_frequency)
    if reference_speed is not None:
        frequency *= (speed / reference_speed)**2
    energy_rate, velocity_rate = 0.0, np.zeros(3)
    for c, wc in zip(cosines, w_cos):
        s = np.sqrt(1 - c * c)
        for phi in np.arange(4) * np.pi / 2:
            direction = c * along + s * (np.cos(phi) * side + np.sin(phi) * other)
            after = center + M / (m + M) * speed[:, None] * direction
            change = 0.5 * m * (np.sum(after**2, axis=1) - np.sum(before**2, axis=1))
            weight = pair_weight * frequency * wc / 4
            energy_rate += np.sum(weight * change)
            velocity_rate += weight @ (after - before)
    return energy_rate, velocity_rate


tau = relaxation_time(m, M, nu)
tau_simple = M / (2 * m * nu)
assert abs(tau - 0.36e-3) < 0.005e-3
atoms, atom_weights = maxwell_nodes(Tg, M, 3)

# Energy and momentum laws for a drifting, non-Maxwellian electron set.
beam = 1e5 * np.array([[6.0, 1.0, 0.5], [-2.0, 3.0, 1.0], [1.0, -4.0, 2.5]])
beam_weights = np.array([0.5, 0.3, 0.2])
beam_energy = 0.5 * m * np.sum(beam_weights * np.sum(beam**2, axis=1))
energy_rate, velocity_rate = collision_rates(beam, beam_weights, atoms, atom_weights)
assert np.isclose(energy_rate, -(beam_energy - 1.5 * k * Tg) / tau, rtol=1e-7)
assert np.allclose(velocity_rate, -nu * M / (m + M) * (beam_weights @ beam), rtol=1e-7)


# Temperature history integrated from the explicit collision rates.
def temperature_slope(t_ms, y):
    v, wv = maxwell_nodes(y[0], m, 4)
    rate, _ = collision_rates(v, wv, atoms, atom_weights)
    return [rate / (1.5 * k) * 1e-3]


def temperature(t):
    return Tg + (Te0 - Tg) * np.exp(-t / tau)


check_ms = np.array([0.1, 0.4, 1.0])
history = solve_ivp(temperature_slope, (0, 1.0), [Te0], t_eval=check_ms,
                    rtol=1e-7, atol=1e-4)
assert history.success
history_error = np.max(np.abs(history.y[0] / temperature(check_ms * 1e-3) - 1))
assert history_error < 1e-5

# Random collisions with a lighter model atom: mass 50, electron mass 1,
# gas temperature 1, initial electron temperature 20, collision frequency 1.
rng = np.random.default_rng(7)
count, heavy, start_temperature = 200000, 50.0, 20.0
model_tau = relaxation_time(1.0, heavy, 1.0)
velocity = rng.normal(size=(count, 3)) * np.sqrt(start_temperature)
simulated = []
for stage in (1, 2):
    collisions = rng.poisson(model_tau, count)
    for number in range(collisions.max()):
        active = np.flatnonzero(collisions > number)
        v = velocity[active]
        V = rng.normal(size=v.shape) / np.sqrt(heavy)
        direction = rng.normal(size=v.shape)
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        speed = np.linalg.norm(v - V, axis=1)[:, None]
        velocity[active] = (v + heavy * V + heavy * speed * direction) / (1 + heavy)
    model_temperature = np.mean(np.sum(velocity**2, axis=1)) / 3
    fraction = (model_temperature - 1) / (start_temperature - 1)
    simulated.append(fraction)
    # Sampling noise is about half a percent, so 2.5 percent is allowed.
    assert abs(fraction / np.exp(-stage) - 1) < 0.025


# Energy-weighted frequency for Maxwellian electrons and variable frequency.
def effective_frequency(frequency_of_energy, Te_eV):
    x = np.linspace(0, 40, 20001)
    weight = x**1.5 * np.exp(-x)
    return trapezoid(weight * frequency_of_energy(x * Te_eV), x) / trapezoid(weight, x)


v, wv = maxwell_nodes(Te0, m, 4)
reference = np.sqrt(3 * k * Te0 / m)
direct_rate, _ = collision_rates(v, wv, atoms, atom_weights, reference)
square_law = effective_frequency(lambda E: nu * E / (1.5 * Te0_eV), Te0_eV)
predicted_rate = -(2 * m / M) * square_law * 1.5 * k * (Te0 - Tg)
# The formula is of leading order in m/M, hence the tolerance.
assert np.isclose(direct_rate, predicted_rate, rtol=1e-3)

# Rough argon momentum-transfer cross sections (eV, 1e-20 m^2).
table_E = np.array([0.01, 0.1, 0.25, 0.5, 1.0, 3.0, 10.0])
table_sigma = np.array([5.0, 0.6, 0.1, 0.3, 1.4, 5.0, 14.0])
pressure_torr = 0.1
gas_density = pressure_torr * const.torr / (k * Tg)


def argon_frequency(E):
    safe = np.maximum(E, 1e-6)
    sigma = np.exp(np.interp(np.log(safe), np.log(table_E), np.log(table_sigma)))
    return gas_density * sigma * 1e-20 * np.sqrt(2 * e * E / m)


Tg_eV = k * Tg / e
Te_fold_eV = Tg_eV + (Te0_eV - Tg_eV) / np.e


def variable_cooling_time(end_eV):
    T = np.geomspace(end_eV, Te0_eV, 300)
    freq = np.array([effective_frequency(argon_frequency, value) for value in T])
    return trapezoid(M / (2 * m * freq * (T - Tg_eV)), T)


# Escape to the walls: lowest ambipolar diffusion mode between two plates.
gap = 0.10                       # m
reduced_mobility = 1.5e-4        # m^2/(V s) at 760 Torr and 273 K, rough
mobility = reduced_mobility * (760 / pressure_torr) * (Tg / 273.15)
diffusion = mobility * (Te0_eV + Tg_eV)
escape_time = (gap / np.pi)**2 / diffusion
electron_flux = np.sqrt(k * Te0 / (2 * np.pi * m))
ion_flux = np.sqrt(k * Te0 / M)
sheath_drop = np.log(electron_flux / ion_flux)       # in units of k Te / e
energy_per_escape = 2 + sheath_drop + 0.5            # in units of k Te
wall_time = escape_time / ((2 / 3) * (energy_per_escape - 1.5))

# Electron-ion collisions.
ne = 1e16                        # 1/m^3


def ion_collision_frequency(T):
    debye = np.sqrt(const.epsilon_0 * k * T / (ne * e**2))
    log_term = np.log(12 * np.pi * ne * debye**3)
    strength = (e**2 / (4 * np.pi * const.epsilon_0))**2
    return (4 * np.sqrt(2 * np.pi) * ne * log_term * strength
            / (3 * np.sqrt(m) * (k * T)**1.5))


# Metastable atoms: energy released by de-excitation, loss by excitation.
# floor_excess assumes that the fast electrons share all their energy. Here
# most reach a wall first, so the real excess is far smaller.
metastable_density = 1e17        # 1/m^3, rough
deexcitation = 4e-16             # m^3/s, rough
level_eV, level_weight = 11.5, 5
heating = metastable_density * deexcitation * level_eV
excitation = deexcitation * level_weight * np.exp(-level_eV / Te0_eV)
excitation_loss = gas_density * excitation * level_eV
elastic_loss = 1.5 * (Te0_eV - Tg_eV) / tau
floor_excess = heating * tau / 1.5
gas_warming = ne / gas_density * (Te0 - Tg)

print(f"Electron mass: {m:.4e} kg")
print(f"Argon atom mass: {M:.4e} kg")
print(f"Mass ratio M/m: {M/m:.0f}")
print(f"Momentum-transfer frequency: {nu:.1e} 1/s")
print(f"Momentum loss time 1/nu: {1e9/nu:.1f} ns")
print(f"Energy loss fraction 2m/M: {2*m/M:.3e}")
print(f"Collisions in one tau: {nu*tau:.0f}")
print(f"tau, full mass factor: {tau*1e3:.5f} ms")
print(f"tau, M/(2 m nu): {tau_simple*1e3:.5f} ms")
print(f"Gas temperature: {Tg:.0f} K = {Tg_eV:.4f} eV")
print(f"Initial Te: {Te0_eV:.1f} eV = {Te0:.0f} K")
print(f"Initial excess: {Te0-Tg:.0f} K")
for t in (0.1e-3, tau, 1e-3, 2e-3):
    print(f"Te at {t*1e3:.3f} ms: {temperature(t):.0f} K")
print(f"Time to Te = 1.1 Tg: {tau*np.log((Te0-Tg)/(0.1*Tg))*1e3:.2f} ms")
print(f"Largest relative error, integrated Te: {history_error:.1e}")
print(f"Model atom (M/m = 50), excess left at tau: {simulated[0]:.4f}")
print(f"Model atom, excess left at 2 tau: {simulated[1]:.4f}")
print(f"exp(-1), exp(-2): {np.exp(-1):.4f}, {np.exp(-2):.4f}")
print("Neglected effects, rough estimates:")
print(f"Pressure: {pressure_torr:.1f} Torr")
print(f"Gas density: {gas_density*1e-6:.2e} cm^-3")
for T in (1.0, 0.3, 0.1):
    print(f"Effective nu at Te = {T:.1f} eV: "
          f"{effective_frequency(argon_frequency, T):.1e} 1/s")
print(f"Te at 1/e of initial excess: {Te_fold_eV:.3f} eV")
print(f"Time to 1/e excess, variable nu, if Maxwellian: {variable_cooling_time(Te_fold_eV)*1e3:.1f} ms")
print(f"Time to 0.1 eV, variable nu, if Maxwellian: {variable_cooling_time(0.1)*1e3:.0f} ms")
print(f"Time to 0.1 eV, constant nu: "
      f"{tau*np.log((Te0_eV-Tg_eV)/(0.1-Tg_eV))*1e3:.2f} ms")
print(f"Plate gap: {gap*100:.0f} cm")
print(f"Ambipolar escape time at 1 eV: {escape_time*1e3:.2f} ms")
print(f"Energy carried out per escape: {energy_per_escape:.1f} kTe")
print(f"Wall cooling time at 1 eV: {wall_time*1e3:.2f} ms")
print(f"Electron density: {ne*1e-6:.0e} cm^-3")
print(f"Electron-ion frequency at 1 eV: {ion_collision_frequency(Te0):.1e} 1/s")
print(f"Electron-ion frequency at 300 K: {ion_collision_frequency(Tg):.1e} 1/s")
print(f"Initial elastic loss per electron: {elastic_loss:.0f} eV/s")
print(f"Initial metastable excitation loss per electron: {excitation_loss:.0f} eV/s")
print(f"Metastable density: {metastable_density*1e-6:.0e} cm^-3")
print(f"Energy released by metastables per electron: {heating:.0f} eV/s")
print(f"Te excess if all metastable energy were shared: {floor_excess:.2f} eV")
print(f"Gas warming by all electrons: {gas_warming:.3f} K")
print("all tests passed")
```

Output:

```
Electron mass: 9.1094e-31 kg
Argon atom mass: 6.6335e-26 kg
Mass ratio M/m: 72821
Momentum-transfer frequency: 1.0e+08 1/s
Momentum loss time 1/nu: 10.0 ns
Energy loss fraction 2m/M: 2.746e-05
Collisions in one tau: 36411
tau, full mass factor: 0.36411 ms
tau, M/(2 m nu): 0.36410 ms
Gas temperature: 300 K = 0.0259 eV
Initial Te: 1.0 eV = 11605 K
Initial excess: 11305 K
Te at 0.100 ms: 8890 K
Te at 0.364 ms: 4459 K
Te at 1.000 ms: 1025 K
Te at 2.000 ms: 347 K
Time to Te = 1.1 Tg: 2.16 ms
Largest relative error, integrated Te: 7.0e-08
Model atom (M/m = 50), excess left at tau: 0.3676
Model atom, excess left at 2 tau: 0.1355
exp(-1), exp(-2): 0.3679, 0.1353
Neglected effects, rough estimates:
Pressure: 0.1 Torr
Gas density: 3.22e+15 cm^-3
Effective nu at Te = 1.0 eV: 1.3e+08 1/s
Effective nu at Te = 0.3 eV: 1.8e+07 1/s
Effective nu at Te = 0.1 eV: 2.8e+06 1/s
Te at 1/e of initial excess: 0.384 eV
Time to 1/e excess, variable nu, if Maxwellian: 0.6 ms
Time to 0.1 eV, variable nu, if Maxwellian: 10 ms
Time to 0.1 eV, constant nu: 0.94 ms
Plate gap: 10 cm
Ambipolar escape time at 1 eV: 0.79 ms
Energy carried out per escape: 7.2 kTe
Wall cooling time at 1 eV: 0.21 ms
Electron density: 1e+10 cm^-3
Electron-ion frequency at 1 eV: 3.5e+05 1/s
Electron-ion frequency at 300 K: 4.5e+07 1/s
Initial elastic loss per electron: 4013 eV/s
Initial metastable excitation loss per electron: 750 eV/s
Metastable density: 1e+11 cm^-3
Energy released by metastables per electron: 460 eV/s
Te excess if all metastable energy were shared: 0.11 eV
Gas warming by all electrons: 0.035 K
all tests passed
```
